# The Kurtosis–Skewness Bound for Implanted Range Profiles: verification in Python

```python
"""
Result under test: a non-negative implant profile N(x) with finite fourth
moment and non-zero width obeys  beta >= 1 + gamma**2.
  R = mean depth, s = standard deviation, z = (x - R)/s,
  gamma = <z^3> (skewness), beta = <z^4> (full kurtosis, Gaussian = 3),
  margin = beta - 1 - gamma**2 = <(z^2 - gamma z - 1)^2>.
Ions stopped at x >= 0 obey in addition  gamma >= s/R - R/s.
"""
import numpy as np
import sympy as sp
from scipy.optimize import linprog
from scipy.ndimage import gaussian_filter1d
from scipy.stats import gamma as gamma_law, kurtosis, skew

rng = np.random.default_rng(12)


def panels(edges, order=8):
    """Gauss-Legendre nodes and weights on consecutive panels."""
    t, w = np.polynomial.legendre.leggauss(order)
    half = np.diff(edges) / 2
    mid = (edges[1:] + edges[:-1]) / 2
    return ((mid[:, None] + half[:, None] * t).ravel(),
            (half[:, None] * w).ravel())


def moments(x, weight):
    """R, s, gamma, beta of weights at depths x (normalized here)."""
    p = weight / weight.sum()
    R = p @ x
    s = np.sqrt(p @ (x - R)**2)
    z = (x - R) / s
    return R, s, p @ z**3, p @ z**4


def margin(g, b):
    return b - 1 - g**2


# ---------- symbolic check of the quadratic form ----------
a_, b_, c_, g_, k_ = sp.symbols("a b c gamma beta", real=True)
Z = sp.symbols("Z")
mean_power = {0: 1, 1: 0, 2: 1, 3: g_, 4: k_}
poly = sp.Poly(sp.expand((a_ + b_ * Z + c_ * Z**2)**2), Z)
form = sum(co * mean_power[n] for (n,), co in poly.terms())
squares = (a_ + c_)**2 + (b_ + g_ * c_)**2 + c_**2 * (k_ - 1 - g_**2)
assert sp.expand(form - squares) == 0
M = sp.Matrix([[1, 0, 1], [0, 1, g_], [1, g_, k_]])
assert sp.expand(M.det() - (k_ - 1 - g_**2)) == 0

# ---------- random non-negative profiles, many of them spiky ----------
smallest_random = np.inf
for _ in range(3000):
    n = rng.integers(2, 12)
    R, s, g, b = moments(rng.uniform(0, 500, n), rng.random(n)**4 + 1e-4)
    smallest_random = min(smallest_random, margin(g, b) / b)
assert smallest_random > -1e-9   # relative rounding error only

# any two-depth distribution gives equality
for p in (0.05, 0.2, 0.5, 0.9):
    R, s, g, b = moments(np.array([80.0, 210.0]), np.array([p, 1 - p]))
    assert abs(margin(g, b)) < 1e-10 * b

# ---------- smallest kurtosis by linear programming ----------
grid = np.arange(-600, 601) / 100.0
lp_kurtosis = {}
for g in (0.0, -0.7, 1.6):
    res = linprog(grid**4, A_eq=np.array([grid**n for n in range(4)]),
                  b_eq=[1, 0, 1, g], bounds=(0, None), method="highs")
    assert res.status == 0
    lp_kurtosis[g] = res.fun
    # the depth grid can only raise the minimum, by order step^2
    assert -1e-5 < res.fun - (1 + g**2) < 1e-3

# ---------- smallest skewness for ions at x >= 0 ----------
R_h, s_h, g_h, b_h = 60.0, 50.0, -0.60, 2.90
half_grid = -R_h / s_h + np.arange(0, 701) / 100.0
res = linprog(half_grid**3, A_eq=np.array([half_grid**n for n in range(3)]),
              b_eq=[1, 0, 1], bounds=(0, None), method="highs")
assert res.status == 0
lp_skewness = res.fun
skew_limit = s_h / R_h - R_h / s_h
assert -1e-5 < lp_skewness - skew_limit < 1e-3
assert margin(g_h, b_h) > 0 and g_h < skew_limit

# ---------- example profile: depth and width roughly as for Si in InP, 150 keV;
# the tail is assumed, and it causes most of the skewness and excess kurtosis
dose = 1e14                        # cm^-2
x_mode, s_front, s_back = 150.0, 75.0, 65.0    # nm
tail_part, tail_shape, tail_scale = 0.05, 4.0, 80.0   # -, -, nm


def peak_shape(x):
    width = np.where(x < x_mode, s_front, s_back)
    return np.exp(-(x - x_mode)**2 / (2 * width**2))


x, w = panels(np.arange(0.0, 3001.0, 10.0))
peak_area = w @ peak_shape(x)


def density(x):
    """Ions per nm for unit dose, x >= 0."""
    return ((1 - tail_part) * peak_shape(x) / peak_area
            + tail_part * gamma_law.pdf(x, tail_shape, scale=tail_scale))


f = density(x)
assert abs(w @ f - 1) < 1e-9
R, s, g, b = moments(x, w * f)
z = (x - R) / s
witness_mean = w @ (f * (z**2 - g * z - 1)**2)
assert abs(witness_mean - margin(g, b)) < 1e-8
assert witness_mean > 0 and g > s / R - R / s
corr = (w @ (f * z * (z**2 - 1))) / np.sqrt(w @ (f * (z**2 - 1)**2))
assert abs(corr - g / np.sqrt(b - 1)) < 1e-8
zero_depths = R + s * np.sort(np.roots([1, -g, -1]).real)

# the same moments from individually sampled ions, in 20 blocks
n_block, blocks = 50000, []
for _ in range(20):
    n_tail = rng.binomial(n_block, tail_part)
    front = rng.random(2 * n_block) < s_front / (s_front + s_back)
    step = np.abs(rng.standard_normal(2 * n_block))
    xs = x_mode + np.where(front, -s_front, s_back) * step
    xs = xs[xs >= 0][:n_block - n_tail]
    ions = np.concatenate([xs, rng.gamma(tail_shape, tail_scale, n_tail)])
    assert len(ions) == n_block
    blocks.append(moments(ions, np.ones(n_block)))
blocks = np.array(blocks)
mc_mean = blocks.mean(axis=0)
mc_err = blocks.std(axis=0, ddof=1) / np.sqrt(len(blocks))
assert np.all(np.abs(mc_mean - np.array([R, s, g, b])) < 5 * mc_err)

# ---------- table entries, each rounded to two decimals ----------
h = 0.005


def best_margin(g, b):
    """Largest margin compatible with rounding half-width h."""
    return b + h - 1 - max(abs(g) - h, 0.0)**2


rows = {"A": (0.30, 2.90), "B": (1.60, 3.20),
        "C": (1.40, 2.95), "D": (-0.20, 0.15)}
verdict = {}
for name, (gr, br) in rows.items():
    gg, bb = np.meshgrid(np.linspace(gr - h, gr + h, 41),
                         np.linspace(br - h, br + h, 41))
    assert abs(margin(gg, bb).max() - best_margin(gr, br)) < 1e-9
    if best_margin(gr, br) < 0:
        verdict[name] = "impossible"
    elif margin(gr, br) < 0:
        verdict[name] = "undecided (rounding)"
    else:
        verdict[name] = "allowed"
assert list(verdict.values()) == ["allowed", "impossible",
                                  "undecided (rounding)", "impossible"]
g_D, b_D = rows["D"][0], rows["D"][1] + 3
assert margin(g_D, b_D) > 0


# ---------- a true density for a chosen strictly allowed pair ----------
def build_density(g, b, r, R, s):
    """Three boxes; r = box variance / variance of the box centres."""
    g0 = g * (1 + r)**1.5
    b0 = b * (1 + r)**2 - 6 * r - 1.8 * r**2
    q = 1 / (b0 - g0**2)
    assert 0 < q <= 1
    y = np.sort(np.roots([1, -g0 * np.sqrt(q), -1]).real)
    part = q * np.array([y[1], -y[0]]) / (y[1] - y[0])
    centres = np.array([y[0], 0, y[1]]) / np.sqrt(q)
    parts = np.array([part[0], 1 - q, part[1]])
    unit = s / np.sqrt(1 + r)
    half = unit * np.sqrt(3 * r)
    t, wt = np.polynomial.legendre.leggauss(6)
    xb = (R + unit * centres[:, None] + half * t).ravel()
    return xb, (parts[:, None] * wt / 2).ravel(), R + unit * centres, parts, half


g_C, b_C = 1.396, 2.954
xb, wb, box_centres, box_parts, box_half = build_density(g_C, b_C, 1e-4, R, s)
built = moments(xb, wb)
assert np.allclose(built, (R, s, g_C, b_C), rtol=0, atol=1e-7)
assert xb.min() > 0 and wb.min() >= 0
assert (round(built[2], 2), round(built[3], 2)) == rows["C"]
xb2, wb2, *_ = build_density(-0.5, 6.0, 1e-3, 1000.0, 50.0)
assert np.allclose(moments(xb2, wb2)[2:], (-0.5, 6.0), atol=1e-7)

# ---------- without positivity the bound can fail ----------
zs, ws = panels(np.linspace(-12, 12, 241))
signed = (np.exp(-zs**2 / 2) / np.sqrt(2 * np.pi)
          * (1 + (0.8 - 3) / 24 * (zs**4 - 6 * zs**2 + 3)))
_, _, g_signed, b_signed = moments(zs, ws * signed)
negative_part = -(ws @ np.minimum(signed, 0))
assert margin(g_signed, b_signed) < -0.1 and negative_part > 1e-3

# ---------- sample estimators: ten ions at two depths ----------
sample = np.repeat([100.0, 200.0], 5)
b_plain = kurtosis(sample, fisher=False, bias=True)
b_corrected = kurtosis(sample, fisher=False, bias=False)
g_corrected = skew(sample, bias=False)
assert abs(b_plain - 1) < 1e-12
assert margin(g_corrected, b_corrected) < 0

# ---------- size of effects left out of the example ----------
diffusion_length = 20.0            # sqrt(2 D t), nm
cells = np.arange(0.5, 3000.0, 1.0)
before = density(cells)
after = gaussian_filter1d(before, diffusion_length, mode="reflect", truncate=8)
assert abs(after.sum() / before.sum() - 1) < 1e-9 and after.min() >= 0
annealed = moments(cells, after)
depth_limit = 600.0                # nm
seen = x < depth_limit
cut = moments(x[seen], (w * f)[seen])
lost_tail = (w * f)[~seen].sum()
xu, wu = panels(np.arange(-900.0, 3001.0, 10.0))
full_peak = wu @ peak_shape(xu)
outside = 1 - peak_area / full_peak
no_surface = ((1 - tail_part) * peak_shape(xu) / full_peak
              + tail_part * gamma_law.pdf(xu, tail_shape, scale=tail_scale))
uncut = moments(xu, wu * no_surface)
for case in (annealed, cut, uncut):
    assert margin(case[2], case[3]) > 0
lattice_nm, sputter_yield = 0.587, 2.0         # InP; atoms per ion, rough
atom_density = 8 / (lattice_nm * 1e-7)**3      # cm^-3
peak_conc = dose * density(cells).max() * 1e7  # cm^-3
sputtered = sputter_yield * dose / atom_density * 1e7   # nm


def show(label, m):
    print(f"{label}: R={m[0]:.1f} nm, s={m[1]:.1f} nm, gamma={m[2]:.3f}, "
          f"beta={m[3]:.3f}, margin={margin(m[2], m[3]):.3f}")


print("INPUT (depth and width roughly as for Si into InP, about 150 keV; tail assumed)")
print(f"dose {dose:.1e} cm^-2; peak mode {x_mode:.0f} nm")
print(f"half-Gaussian widths: front {s_front:.0f} nm, back {s_back:.0f} nm")
print(f"tail: fraction {tail_part:.2f}, gamma-law shape {tail_shape:.0f}, "
      f"scale {tail_scale:.0f} nm")
print("EXAMPLE PROFILE")
show("quadrature", (R, s, g, b))
print(f"bound 1+gamma^2 = {1 + g**2:.3f}")
print(f"mean of squared witness polynomial = {witness_mean:.3f}")
print(f"witness polynomial vanishes at {zero_depths[0]:.1f} nm "
      f"and {zero_depths[1]:.1f} nm")
print(f"correlation of z and z^2 = {corr:.3f}")
print(f"surface limit on skewness s/R-R/s = {s / R - R / s:.3f}")
print(f"sampled ions ({20 * n_block}): gamma={mc_mean[2]:.3f} +- {mc_err[2]:.3f}, "
      f"beta={mc_mean[3]:.2f} +- {mc_err[3]:.2f}")
print("SMALLEST KURTOSIS BY LINEAR PROGRAMMING")
for gv, bv in lp_kurtosis.items():
    print(f"gamma={gv:.2f}: minimum {bv:.4f}, bound {1 + gv**2:.4f}")
print(f"TABLE ENTRIES (rounding half-width {h})")
for name, (gr, br) in rows.items():
    print(f"{name}: gamma={gr:.2f}, beta={br:.2f}, bound={1 + gr**2:.4f}, "
          f"margin={margin(gr, br):.4f}, best={best_margin(gr, br):.4f}: "
          f"{verdict[name]}")
print(f"D read as excess: beta={b_D:.2f}, margin={margin(g_D, b_D):.2f}")
print(f"density that rounds to C: gamma={built[2]:.3f}, beta={built[3]:.3f}")
print("  box centres (nm):", ", ".join(f"{v:.1f}" for v in box_centres),
      f"; half-width {box_half:.2f} nm")
print("  dose fractions:", ", ".join(f"{v:.4f}" for v in box_parts))
print(f"E: R={R_h:.0f} nm, s={s_h:.0f} nm, gamma={g_h:.2f}, beta={b_h:.2f}, "
      f"margin={margin(g_h, b_h):.2f}")
print(f"  least skewness at x>=0: formula {skew_limit:.4f}, "
      f"linear programming {lp_skewness:.4f}")
print("WHERE THE PREMISES FAIL")
print(f"signed curve: beta={b_signed:.3f}, |gamma|={abs(g_signed):.3f}, "
      f"negative area {negative_part:.4f} of the net dose")
print(f"ten ions, 5 at 100 nm and 5 at 200 nm: plain beta={b_plain:.3f}, "
      f"bias-corrected beta={b_corrected:.3f}")
print("EFFECTS LEFT OUT OF THE EXAMPLE")
show(f"anneal, sqrt(2Dt)={diffusion_length:.0f} nm", annealed)
show(f"profile seen only to {depth_limit:.0f} nm", cut)
print(f"dose fraction deeper than that = {lost_tail:.5f}")
show("no cut at the surface", uncut)
print(f"fraction of uncut main peak outside target = {outside:.4f}")
print(f"InP: lattice constant {lattice_nm} nm, "
      f"atom density {atom_density:.2e} cm^-3")
print(f"peak concentration {peak_conc:.2e} cm^-3, "
      f"ratio to atom density {peak_conc / atom_density:.1e}")
print(f"sputtered thickness {sputtered:.3f} nm "
      f"(assumed yield {sputter_yield:.0f} atoms per ion)")
print("no test failed")
```

Output:

```
INPUT (depth and width roughly as for Si into InP, about 150 keV; tail assumed)
dose 1.0e+14 cm^-2; peak mode 150 nm
half-Gaussian widths: front 75 nm, back 65 nm
tail: fraction 0.05, gamma-law shape 4, scale 80 nm
EXAMPLE PROFILE
quadrature: R=155.0 nm, s=82.3 nm, gamma=1.778, beta=12.546, margin=8.386
bound 1+gamma^2 = 4.160
mean of squared witness polynomial = 8.386
witness polynomial vanishes at 118.0 nm and 338.3 nm
correlation of z and z^2 = 0.523
surface limit on skewness s/R-R/s = -1.351
sampled ions (1000000): gamma=1.780 +- 0.015, beta=12.54 +- 0.18
SMALLEST KURTOSIS BY LINEAR PROGRAMMING
gamma=0.00: minimum 1.0000, bound 1.0000
gamma=-0.70: minimum 1.4900, bound 1.4900
gamma=1.60: minimum 3.5600, bound 3.5600
TABLE ENTRIES (rounding half-width 0.005)
A: gamma=0.30, beta=2.90, bound=1.0900, margin=1.8100, best=1.8180: allowed
B: gamma=1.60, beta=3.20, bound=3.5600, margin=-0.3600, best=-0.3390: impossible
C: gamma=1.40, beta=2.95, bound=2.9600, margin=-0.0100, best=0.0090: undecided (rounding)
D: gamma=-0.20, beta=0.15, bound=1.0400, margin=-0.8900, best=-0.8830: impossible
D read as excess: beta=3.15, margin=2.11
density that rounds to C: gamma=1.396, beta=2.954
  box centres (nm): 111.9, 155.0, 313.0 ; half-width 1.43 nm
  dose fractions: 0.7822, 0.0046, 0.2133
E: R=60 nm, s=50 nm, gamma=-0.60, beta=2.90, margin=1.54
  least skewness at x>=0: formula -0.3667, linear programming -0.3666
WHERE THE PREMISES FAIL
signed curve: beta=0.800, |gamma|=0.000, negative area 0.0152 of the net dose
ten ions, 5 at 100 nm and 5 at 200 nm: plain beta=1.000, bias-corrected beta=0.429
EFFECTS LEFT OUT OF THE EXAMPLE
anneal, sqrt(2Dt)=20 nm: R=155.2 nm, s=84.4 nm, gamma=1.670, beta=11.638, margin=7.849
profile seen only to 600 nm: R=153.3 nm, s=76.4 nm, gamma=0.983, beta=6.010, margin=4.044
dose fraction deeper than that = 0.00296
no cut at the surface: R=150.9 nm, s=86.3 nm, gamma=1.451, beta=11.149, margin=8.043
fraction of uncut main peak outside target = 0.0244
InP: lattice constant 0.587 nm, atom density 3.96e+22 cm^-3
peak concentration 5.66e+18 cm^-3, ratio to atom density 1.4e-04
sputtered thickness 0.051 nm (assumed yield 2 atoms per ion)
no test failed
```
